# TE modes of a lamellar grating and the Kronig-Penney condition: a program that tests the result

```python
# Result under test: TE modes E_y = u(x) exp(i gamma z) of a lamellar grating obey
#   cos(B1 a) cos(B2 b) - (B1/B2 + B2/B1)/2 sin(B1 a) sin(B2 b) = cos(kx d),
#   Bj^2 = k0^2 eps_j - gamma^2,
# which is the Kronig-Penney condition with E = hbar^2 B1^2/(2m) and
# V0 = hbar^2 k0^2 (eps1 - eps2)/(2m).
# a, eps1: ridge width and permittivity; b, eps2: the same for the groove;
# d = a + b: period; kx: Bloch wavenumber; k0: vacuum wavenumber;
# W = (gamma/k0)^2: squared effective index of a mode.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, newton

nm = 1e-9
wavelength = 633 * nm
ridge, groove, height = 100 * nm, 120 * nm, 100 * nm
pitch = ridge + groove
angle_deg = 65.0
n_si, k_si = 3.9, 0.02            # rough values for silicon at this wavelength
eps1, eps2 = n_si**2, 1.0
k0 = 2 * np.pi / wavelength
omega = const.c * k0
kx = k0 * np.sin(np.radians(angle_deg))


def half_trace(W, e1=eps1, e2=eps2, a=ridge, b=groove):
    """Left side of the dispersion relation, in a form regular at Bj = 0."""
    B1 = k0 * np.sqrt(e1 - W + 0j)
    B2 = k0 * np.sqrt(e2 - W + 0j)
    s1 = a * np.sinc(B1 * a / np.pi)
    s2 = b * np.sinc(B2 * b / np.pi)
    return np.cos(B1 * a) * np.cos(B2 * b) - 0.5 * (B1**2 + B2**2) * s1 * s2


def dispersion_roots(phase, e1=eps1, e2=eps2, a=ridge, b=groove, lowest=-40.0):
    """Real roots W of half_trace = cos(phase), largest first."""
    def f(W):
        return np.real(half_trace(W, e1, e2, a, b)) - np.cos(phase)
    grid = np.linspace(max(e1, e2) - 1e-7, lowest, 20001)
    val = f(grid)
    hits = np.nonzero(val[:-1] * val[1:] < 0)[0]
    return np.array([brentq(f, grid[i + 1], grid[i], xtol=1e-13) for i in hits])


def fourier_matrix(layers, order):
    """Toeplitz matrix of a piecewise constant function; first layer centred at 0."""
    period = sum(w for w, _ in layers)
    m = np.arange(-order, order + 1)
    diff = m[:, None] - m[None, :]
    total = np.zeros(diff.shape, complex)
    left = -layers[0][0] / 2
    for width, value in layers:
        centre = left + width / 2
        total += (value * width / period * np.sinc(diff * width / period)
                  * np.exp(-2j * np.pi * diff * centre / period))
        left += width
    return total


def fourier_modes(layers, bloch, order=100):
    """Eigenvalues W and vectors of the wave operator in plane waves."""
    period = sum(w for w, _ in layers)
    m = np.arange(-order, order + 1)
    kinetic = ((bloch + 2 * np.pi * m / period) / k0)**2
    operator = fourier_matrix(layers, order) - np.diag(kinetic)
    if all(np.isreal(v) for _, v in layers):
        values, vectors = np.linalg.eigh(operator)
    else:
        values, vectors = np.linalg.eig(operator)
    rank = np.argsort(-values.real)
    return values[rank], vectors[:, rank]


def maxwell_half_trace(W, e1):
    """Integrate the curl equations for (E_y, H_z) across one period."""
    Z0 = const.mu_0 * const.c
    y = np.array([1, 0, 0, 1 / Z0], complex)
    for width, eps in ((ridge, e1), (groove, eps2)):
        to_E = 1j * omega * const.mu_0
        to_H = 1j * (omega * const.epsilon_0 * eps
                     - W * k0**2 / (omega * const.mu_0))

        def rhs(x, v, p=to_E, r=to_H):
            return np.concatenate((p * v[2:], r * v[:2]))
        y = solve_ivp(rhs, (0, width), y, method="DOP853",
                      rtol=1e-10, atol=1e-13).y[:, -1]
    return 0.5 * (y[0] + Z0 * y[3])


# Half trace against direct integration, including B2 = 0 and complex cases
eps_lossy = (n_si + 1j * k_si)**2
trace_error = 0.0
for W, e1 in ((9.0, eps1), (1.0, eps1), (0.3, eps1), (-5.0, eps1),
              (2 + 0.5j, eps_lossy)):
    formula = half_trace(W, e1=e1)
    err = abs(maxwell_half_trace(W, e1) - formula) / max(1, abs(formula))
    trace_error = max(trace_error, err)
assert trace_error < 1e-7

# Roots against plane-wave diagonalization (truncation error falls as order^-3)
layers = [(ridge, eps1), (groove, eps2)]
roots = dispersion_roots(kx * pitch)
W_pw, vec = fourier_modes(layers, kx)
in_window = W_pw[W_pw > -40.0]
assert len(roots) == len(in_window) >= 4
mode_error = np.max(np.abs(roots - in_window))
assert mode_error < 2e-5
assert W_pw[0] < eps1
propagating = int(np.sum(roots > 0))
assert propagating >= 2
n_eff = np.sqrt(roots[:2])

# Uniform layer: the roots must be the diffraction orders
uniform = dispersion_roots(kx * pitch, e1=2.25, e2=2.25)
orders = np.arange(-6, 7)
expected = 2.25 - (kx / k0 + orders * wavelength / pitch)**2
expected = np.sort(expected[expected > -40])[::-1]
assert len(uniform) == len(expected)
assert np.allclose(uniform, expected, atol=1e-8)

# Fine-pitch limit: averaged permittivity, error proportional to pitch squared
W_average = (ridge * eps1 + groove * eps2) / pitch - (kx / k0)**2
gap = []
for shrink in (20, 40):
    r = dispersion_roots(kx * pitch / shrink, a=ridge / shrink, b=groove / shrink)
    gap.append(r[0] - W_average)
assert abs(gap[0] / gap[1] - 4) < 0.05

# Electron twin: all lengths shrunk, Schroedinger equation by finite differences
scale = 100
well, barrier, cell = ridge / scale, groove / scale, pitch / scale
hbar2_2m = const.hbar**2 / (2 * const.m_e)
V0 = hbar2_2m * (k0 * scale)**2 * (eps1 - eps2) / const.e
points = 1100
step = cell / points
x_mid = (np.arange(points) + 0.5) * step
hop = hbar2_2m / step**2 / const.e
H = np.diag(2 * hop + np.where(x_mid < well, 0.0, V0)).astype(complex)
H -= hop * (np.eye(points, k=1) + np.eye(points, k=-1))
H[0, -1] -= hop * np.exp(-1j * kx * pitch)
H[-1, 0] -= hop * np.exp(1j * kx * pitch)
E_fd = eigh(H, eigvals_only=True, subset_by_index=[0, 3])
E_map = hbar2_2m * (k0 * scale)**2 * (eps1 - roots[:4]) / const.e
energy_error = np.max(np.abs(E_fd / E_map - 1))
assert energy_error < 1e-4        # second-order grid error
E_cut = hbar2_2m * (k0 * scale)**2 * eps1 / const.e


def kronig_penney_terms(E):
    q = np.sqrt(E * const.e / hbar2_2m)
    kappa = np.sqrt((V0 - E) * const.e / hbar2_2m)
    first = np.cos(q * well) * np.cosh(kappa * barrier)
    second = ((kappa**2 - q**2) / (2 * q * kappa)
              * np.sin(q * well) * np.sinh(kappa * barrier))
    return first, second


assert E_fd[1] < V0
kp_terms = [kronig_penney_terms(E) for E in E_fd[:2]]
for pair in kp_terms:
    assert abs(sum(pair) - np.cos(kx * pitch)) < 2e-3

B1 = k0 * np.sqrt(eps1 - roots[:2] + 0j)
B2 = k0 * np.sqrt(eps2 - roots[:2] + 0j)
opt_first = (np.cos(B1 * ridge) * np.cos(B2 * groove)).real
opt_second = (-0.5 * (B1 / B2 + B2 / B1)
              * np.sin(B1 * ridge) * np.sin(B2 * groove)).real
for i in range(2):
    assert abs(opt_first[i] - kp_terms[i][0]) < 2e-3
    assert abs(opt_second[i] - kp_terms[i][1]) < 2e-3

# Band edges: Bloch phase 0 and pi
edge_0 = dispersion_roots(0.0)
edge_pi = dispersion_roots(np.pi)
assert edge_0[0] > roots[0] > edge_pi[0] > edge_pi[1] > roots[1] > edge_0[1]

# Absorption: complex roots, plane waves and first-order perturbation theory
W_loss = np.array([newton(
    lambda W: half_trace(W, e1=eps_lossy) - np.cos(kx * pitch),
    complex(r), x1=complex(r) + 1e-3j, tol=1e-12) for r in roots[:2]])
W_loss_pw = fourier_modes([(ridge, eps_lossy), (groove, eps2)], kx)[0][:2]
assert np.max(np.abs(W_loss - W_loss_pw)) < 2e-5
indicator = fourier_matrix([(ridge, 1.0), (groove, 0.0)], 100)
fill = np.array([np.vdot(vec[:, i], indicator @ vec[:, i]).real for i in (0, 1)])
assert np.allclose(W_loss.imag, fill * eps_lossy.imag, rtol=0.01)
gamma_imag = k0 * np.sqrt(W_loss).imag
decay_length = 1 / (2 * gamma_imag)
loss_pass = 1 - np.exp(-height / decay_length)


# Other neglected effects, as changes of the effective indices
def indices(stack, bloch=kx):
    W = fourier_modes(stack, bloch)[0][:2].real
    assert np.all(W > 0)
    return np.sqrt(W)


base = indices(layers)
wall_deg = 88.0
half_change = height * np.tan(np.radians(90 - wall_deg))
top = [(ridge - half_change, eps1), (groove + half_change, eps2)]
bottom = [(ridge + half_change, eps1), (groove - half_change, eps2)]
d_top, d_bottom = indices(top) - base, indices(bottom) - base
taper_phase = k0 * height * (d_top + d_bottom) / 6   # mean over a linear taper
mixing = abs(np.vdot(fourier_modes(top, kx)[1][:, 0],
                     fourier_modes(bottom, kx)[1][:, 1]))
oxide, n_oxide = 2 * nm, 1.5
d_oxide = indices([(ridge, eps1), (oxide, n_oxide**2),
                   (groove - 2 * oxide, eps2), (oxide, n_oxide**2)]) - base
spread_deg = 5.0
d_minus = indices(layers, k0 * np.sin(np.radians(angle_deg - spread_deg))) - base
d_plus = indices(layers, k0 * np.sin(np.radians(angle_deg + spread_deg))) - base
pad = 50e-6
d_pad = indices(layers, kx + 2 * np.pi / pad) - base
dn_dT, warming = 4e-4, 10.0       # rough thermo-optic coefficient, 1/K
d_heat = indices([(ridge, (n_si + dn_dT * warming)**2), (groove, eps2)]) - base


def pair(label, v, digits=4):
    print(f"{label}: {v[0]:.{digits}f}, {v[1]:.{digits}f}")


print(f"wavelength {wavelength/nm:.0f} nm, incidence {angle_deg:.0f} deg")
print(f"ridge {ridge/nm:.0f}, groove {groove/nm:.0f}, pitch {pitch/nm:.0f} nm")
print(f"line height {height/nm:.0f} nm")
print(f"silicon index (rough) {n_si} + {k_si}i; lossless eps1 {eps1:.2f}")
print(f"k0 = {k0*nm:.6f} 1/nm, kx = {kx*nm:.6f} 1/nm")
print(f"Bloch phase kx d = {kx*pitch:.4f} rad, cosine {np.cos(kx*pitch):.4f}")
print(f"largest relative half-trace error {trace_error:.1e}")
print(f"largest error of W against plane waves {mode_error:.1e}")
print("W = (gamma/k0)^2, first four:", " ".join(f"{r:.4f}" for r in roots[:4]))
print(f"number of propagating modes {propagating}")
pair("effective index, modes 1, 2", n_eff)
pair("B1, modes 1, 2 (1/nm)", B1.real * nm, 6)
pair("|B2|, modes 1, 2 (1/nm)", abs(B2) * nm, 6)
pair("grating first term, modes 1, 2", opt_first, 3)
pair("grating second term, modes 1, 2", opt_second, 3)
pair("electron first term, modes 1, 2", [p[0] for p in kp_terms], 3)
pair("electron second term, modes 1, 2", [p[1] for p in kp_terms], 3)
pair("band 1 edges in W (phase 0, pi)", (edge_0[0], edge_pi[0]))
pair("band 2 edges in W (phase pi, 0)", (edge_pi[1], edge_0[1]))
print(f"averaged permittivity: W {W_average:.4f}, index {W_average**0.5:.4f}")
print(f"fine-pitch error ratio on halving pitch {gap[0]/gap[1]:.3f}")
print(f"electron twin: length factor 1/{scale}")
print(f"well {well/nm:.2f} nm, barrier {barrier/nm:.2f} nm, V0 {V0:.5f} eV")
print("twin energies, mapped (eV):", " ".join(f"{E:.5f}" for E in E_map))
print("twin energies, grid (eV):", " ".join(f"{E:.5f}" for E in E_fd))
print(f"largest relative energy difference {energy_error:.1e}")
print(f"twin energy at optical cut-off gamma = 0: {E_cut:.5f} eV")
print("Neglected effects, modes 1, 2:")
pair("ridge fraction f of |u|^2", fill)
pair("Im W with absorption", W_loss.imag)
pair("f Im eps1", fill * eps_lossy.imag)
pair("power decay length (nm)", decay_length / nm, 0)
pair("power lost in one pass of height (%)", 100 * loss_pass, 2)
print(f"wall {wall_deg:.0f} deg: width +/- {half_change/nm:.2f} nm")
pair("index change at narrow top", d_top)
pair("index change at wide bottom", d_bottom)
pair("net taper phase (rad)", taper_phase, 5)
print(f"top mode 1 / bottom mode 2 overlap {mixing:.4f}")
print(f"oxide {oxide/nm:.0f} nm per wall, index {n_oxide} (rough)")
pair("index change by deposited oxide (ridge width kept)", d_oxide)
pair(f"index change at {angle_deg-spread_deg:.0f} deg", d_minus)
pair(f"index change at {angle_deg+spread_deg:.0f} deg", d_plus)
pair(f"index change, pad of {pad*1e6:.0f} um", d_pad, 5)
print(f"thermo-optic coefficient (rough) {dn_dT:.0e} 1/K")
pair(f"index change, {warming:.0f} K warmer", d_heat, 5)
print("PASS")
```

Printed output:

```
wavelength 633 nm, incidence 65 deg
ridge 100, groove 120, pitch 220 nm
line height 100 nm
silicon index (rough) 3.9 + 0.02i; lossless eps1 15.21
k0 = 0.009926 1/nm, kx = 0.008996 1/nm
Bloch phase kx d = 1.9791 rad, cosine -0.3971
largest relative half-trace error 8.3e-11
largest error of W against plane waves 1.3e-06
W = (gamma/k0)^2, first four: 11.0758 1.9258 -7.5494 -16.6882
number of propagating modes 2
effective index, modes 1, 2: 3.3280, 1.3877
B1, modes 1, 2 (1/nm): 0.020182, 0.036178
|B2|, modes 1, 2 (1/nm): 0.031508, 0.009551
grating first term, modes 1, 2: -9.492, -1.539
grating second term, modes 1, 2: 9.095, 1.142
electron first term, modes 1, 2: -9.492, -1.539
electron second term, modes 1, 2: 9.095, 1.142
band 1 edges in W (phase 0, pi): 11.2161, 11.0113
band 2 edges in W (phase pi, 0): 2.4377, 0.0251
averaged permittivity: W 6.6377, index 2.5764
fine-pitch error ratio on halving pitch 4.004
electron twin: length factor 1/100
well 1.00 nm, barrier 1.20 nm, V0 0.53342 eV
twin energies, mapped (eV): 0.15519 0.49867 0.85435 1.19741
twin energies, grid (eV): 0.15519 0.49867 0.85435 1.19740
largest relative energy difference 5.8e-06
twin energy at optical cut-off gamma = 0: 0.57096 eV
Neglected effects, modes 1, 2:
ridge fraction f of |u|^2: 0.8942, 0.4249
Im W with absorption: 0.1395, 0.0663
f Im eps1: 0.1395, 0.0663
power decay length (nm): 2404, 2109
power lost in one pass of height (%): 4.08, 4.63
wall 88 deg: width +/- 3.49 nm
index change at narrow top: -0.0271, -0.1300
index change at wide bottom: 0.0253, 0.1208
net taper phase (rad): -0.00030, -0.00152
top mode 1 / bottom mode 2 overlap 0.0035
oxide 2 nm per wall, index 1.5 (rough)
index change by deposited oxide (ridge width kept): 0.0025, 0.0124
index change at 60 deg: 0.0013, -0.0281
index change at 70 deg: -0.0010, 0.0215
index change, pad of 50 um: -0.00040, 0.00835
thermo-optic coefficient (rough) 4e-04 1/K
index change, 10 K warmer: 0.00419, 0.00478
PASS
```
